# Surface Share of the Electric Force in a Free-Electron Film: a numerical check

```python
"""
Result under test: in a free-electron film with constant bulk relaxation
time tau, the surfaces absorb the fraction 1 - sigma/sigma0 of the electric
force on the carriers (steady state, first order in the field).

Symbols: d thickness, lam = v_F*tau mean free path, kappa = d/lam,
u = |v_z|/v_F, p_b and p_t specularities of the bottom and top surface,
sigma film conductivity, sigma0 = n e^2 tau/m bulk conductivity.
A "share" is a part of the total electric force on the carriers.
Deviations from equilibrium are measured relative to their bulk value.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def nodes(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def amplitudes(decay, p_b, p_t):
    """Missing part of the deviation for electrons leaving each wall."""
    den = 1 - p_b * p_t * decay**2
    up = (1 - p_b + p_b * decay * (1 - p_t)) / den
    down = (1 - p_t + p_t * decay * (1 - p_b)) / den
    return up, down


def film_shares(kappa, p_b, p_t, alpha=0.0):
    """Quadrature over directions and depth.
    alpha: grain-boundary strength; grain rate is alpha/(tau*|v_x|/v_F).
    Returns sigma/sigma0 (from the current), grain share, and the bottom
    and top shares (from the momentum flux at the walls)."""
    u, wu = nodes(0, 1, 160)
    phi, wphi = nodes(0, np.pi / 2, 24)
    s, ws = nodes(0, 1, 160)                      # s = z/d
    u = u[:, None]
    ux = np.sqrt(1 - u**2) * np.cos(phi)[None, :]
    weight = 0.5 * wu[:, None] * wphi[None, :] / (np.pi / 2) * 3 * ux**2
    rate = 1 + alpha / ux
    k = kappa * rate / u
    decay = np.exp(-k)
    a_up, a_down = amplitudes(decay, p_b(u), p_t(u))
    mean_up = (1 - a_up * (np.exp(-k[:, :, None] * s) @ ws)) / rate
    mean_down = (1 - a_down * (np.exp(-k[:, :, None] * (1 - s)) @ ws)) / rate
    current = np.sum(weight * (mean_up + mean_down))
    grains = np.sum(weight * alpha / ux * (mean_up + mean_down))
    up0, up1 = (1 - a_up) / rate, (1 - a_up * decay) / rate
    down1, down0 = (1 - a_down) / rate, (1 - a_down * decay) / rate
    bottom = np.sum(weight * u / kappa * (down0 - up0))
    top = np.sum(weight * u / kappa * (up1 - down1))
    return current, grains, bottom, top


def mean_deficit(reach, p_b, p_t):
    """Depth-averaged loss of deviation; reach = |v_z|*tau/d."""
    decay = np.exp(-1 / reach)
    a_up, a_down = amplitudes(decay, p_b, p_t)
    return reach * (1 - decay) * (a_up + a_down) / 2


def closed_ratio(kappa, p_b, p_t):
    """sigma/sigma0 with the depth integral done analytically."""
    u, w = nodes(0, 1, 300)
    return 1 - 1.5 * np.sum(w * (1 - u**2)
                            * mean_deficit(u / kappa, p_b, p_t))


def trajectories(kappa, p_b, p_t, seed, number=100000, events=150, burn=20):
    """Random flights, lengths in lam and times in tau. An electron that has
    flown for time 'age' since its last randomizing event carries on average
    the field-given x-momentum 3*(v_x/v_F)^2*age (azimuth averaged here).
    A non-specular wall event randomizes the azimuth and keeps u, which
    leaves the equilibrium distribution unchanged for any p(u)."""
    rng = np.random.default_rng(seed)
    z = kappa * rng.random(number)
    c = rng.uniform(-1, 1, number)                # v_z/v_F
    age = np.zeros(number)
    clock = current = bottom = top = 0.0
    wall_events = all_events = 0
    for step in range(events):
        free = rng.exponential(size=number)
        to_wall = np.where(c > 0, kappa - z, z) / np.abs(c)
        hit = to_wall < free
        dt = np.minimum(free, to_wall)
        weight = 1.5 * (1 - c * c)
        spec = np.where(c > 0, p_t(np.abs(c)), p_b(np.abs(c)))
        reset = ~hit | (rng.random(number) >= spec)
        if step >= burn:
            clock += dt.sum()
            current += np.sum(weight * (age * dt + dt**2 / 2))
            given = weight * (age + dt)
            bottom += given[hit & reset & (c < 0)].sum()
            top += given[hit & reset & (c > 0)].sum()
            wall_events += np.count_nonzero(hit & reset)
            all_events += np.count_nonzero(reset)
        z = np.where(hit, np.where(c > 0, kappa, 0.0), z + c * dt)
        c = np.where(hit, -c, rng.uniform(-1, 1, number))
        age = np.where(reset, 0.0, age + dt)
    return (current / clock, bottom / clock, top / clock,
            wall_events / all_events)


# ---------------- example parameters (rough copper regime) ----------------
e, m, hbar, kB = const.e, const.m_e, const.hbar, const.k
n = 8.5e28
lam = 40e-9
d = 20e-9
pb, pt = 0.0, 0.5
j = 1e10                                          # A/m^2
T = 300.0
kF = (3 * np.pi**2 * n) ** (1 / 3)
vF = hbar * kF / m
EF = m * vF**2 / 2
tau = lam / vF
sigma0 = n * e**2 * tau / m
kappa = d / lam


def flat(value):
    return lambda u: value + 0.0 * u


# ---------------- the theorem: wall stress against current ----------------
ratio, _, bottom, top = film_shares(kappa, flat(pb), flat(pt))
surface = bottom + top
assert abs(surface - (1 - ratio)) < 1e-6
assert abs(ratio - closed_ratio(kappa, pb, pt)) < 1e-6

mc = trajectories(kappa, flat(pb), flat(pt), seed=1)
# statistical errors are below about 0.001
assert abs(mc[0] - ratio) < 0.005
assert abs(mc[1] - bottom) < 0.005 and abs(mc[2] - top) < 0.005
assert abs(mc[1] + mc[2] - (1 - ratio)) < 0.005
wall_rate = (2 - pb - pt) / (4 * kappa)           # per tau, kinetic theory
event_share = wall_rate / (1 + wall_rate)
assert abs(mc[3] - event_share) < 0.005

# angle-dependent specularity of a top surface with rms roughness h
h = 0.1e-9
rough_top = lambda u: np.exp(-(2 * kF * h * u) ** 2)
rr, _, rb, rt = film_shares(kappa, flat(pb), rough_top)
mc_r = trajectories(kappa, flat(pb), rough_top, seed=2)
assert abs(rb + rt - (1 - rr)) < 1e-6
assert abs(mc_r[0] - rr) < 0.005
assert abs(mc_r[1] - rb) < 0.005 and abs(mc_r[2] - rt) < 0.005

# Fuchs-Sondheimer integral for equal surfaces
for p in (0.0, 0.3, 0.8):
    integral = quad(lambda t: (t**-3 - t**-5) * (1 - np.exp(-kappa * t))
                    / (1 - p * np.exp(-kappa * t)), 1, np.inf)[0]
    fuchs = 1 - 1.5 * (1 - p) / kappa * integral
    assert abs(fuchs - film_shares(kappa, flat(p), flat(p))[0]) < 1e-6

# thick film
thick = film_shares(50.0, flat(pb), flat(pt))
assert abs(thick[2] + thick[3] - 3 * (2 - pb - pt) / (16 * 50)) < 1e-9

# ---------------- forces in SI units ----------------
field = j / (ratio * sigma0)
force = n * e * field * d
bulk_force = m * j * d / (e * tau)
dos = m * kF / (np.pi**2 * hbar**2)               # states per J and m^3
# wall stress from the Fermi-surface sum of m*v_x*v_z times the deviation
wall_stress = dos * m * vF**2 * e * field * d * surface / 3
assert abs(wall_stress + bulk_force - force) < 1e-5 * force

# ---------------- neglected effects ----------------
# grain boundaries normal to the current
grain, reflect = 20e-9, 0.3
alpha = lam / grain * reflect / (1 - reflect)
ms = 3 * (1 / 3 - alpha / 2 + alpha**2 - alpha**3 * np.log(1 + 1 / alpha))
no_walls = film_shares(kappa, flat(1.0), flat(1.0), alpha)
assert abs(no_walls[0] - ms) < 1e-5
g_ratio, g_grain, g_bottom, g_top = film_shares(
    kappa, flat(pb), flat(pt), alpha)
g_surface = g_bottom + g_top
assert abs(g_ratio + g_grain + g_surface - 1) < 1e-5
assert abs(g_surface - (1 - g_ratio / ms)) > 1e-3


def warped(w):
    """Cubic band E = k^2*shape/2, shape = 1 + w*(sum n_i^4 - 3/5).
    Returns surface share of crystal momentum, 1 - sigma/sigma0, k spread."""
    u, wu = nodes(0, 1, 120)
    phi, wphi = nodes(0, np.pi / 2, 120)
    nz = u[:, None] + 0 * phi
    rho = np.sqrt(1 - nz**2)
    nx, ny = rho * np.cos(phi), rho * np.sin(phi)
    quartic = nx**4 + ny**4 + nz**4
    shape = 1 + w * (quartic - 0.6)
    k = shape**-0.5
    vx = k * nx * (shape + 2 * w * (nx**2 - quartic))
    vz = k * nz * (shape + 2 * w * (nz**2 - quartic))
    solid = wu[:, None] * wphi
    states = solid * k / shape
    total = np.sum(states * k * nx * vx)
    # total force on the carriers equals the enclosed k-space volume
    assert abs(total - np.sum(solid * k**3) / 3) < 1e-9
    lost = mean_deficit(vz / kappa, pb, pt)
    share = np.sum(states * k * nx * vx * lost) / total
    drop = np.sum(states * vx**2 * lost) / np.sum(states * vx**2)
    kmax, kmin = (1 - w * 4 / 15) ** -0.5, (1 + w * 0.4) ** -0.5
    return share, drop, kmax / kmin - 1


round_share, round_drop, _ = warped(0.0)
assert abs(round_share - surface) < 1e-6 and abs(round_drop - surface) < 1e-6
warp_share, warp_drop, warp_spread = warped(0.2)
assert abs(warp_share - warp_drop) > 1e-3


def thermal_gap(temperature):
    """Surface share minus (1 - sigma/sigma0) for tau ~ energy^(3/2)."""
    x, w = nodes(-25, 25, 80)
    energy = 1 + x * kB * temperature / EF
    w = w * energy**1.5 / np.cosh(x / 2) ** 2
    film = np.array([closed_ratio(kappa / en**2, pb, pt) for en in energy])
    bulk_share = np.sum(w * film) / np.sum(w)
    wt = w * energy**1.5
    return np.sum(wt * film) / np.sum(wt) - bulk_share


gap = thermal_gap(T)
assert abs(thermal_gap(2 * T) / gap - 4) < 0.2    # quadratic in temperature

# ---------------- printed numbers ----------------
print(f"electron density n = {n*1e-6:.2e} cm^-3")
print(f"mean free path lam = {lam*1e9:.1f} nm")
print(f"thickness d = {d*1e9:.1f} nm, d/lam = {kappa:.3f}")
print(f"specularity bottom = {pb:.2f}, top = {pt:.2f}")
print(f"mean current density = {j*1e-10:.2f} MA/cm^2")
print(f"temperature = {T:.0f} K")
print(f"Fermi energy = {EF/e:.3f} eV")
print(f"Fermi speed = {vF:.4e} m/s")
print(f"relaxation time = {tau*1e15:.2f} fs")
print(f"bulk resistivity = {1e8/sigma0:.3f} uOhm cm")
print(f"film resistivity = {1e8/(ratio*sigma0):.3f} uOhm cm")
print(f"sigma/sigma0 = {ratio:.5f}")
print(f"1 - sigma/sigma0 = {1-ratio:.5f}")
print(f"surface share from wall stress = {surface:.5f}")
print(f"  bottom share = {bottom:.5f}, top share = {top:.5f}")
print(f"balance mismatch = {abs(surface+ratio-1):.1e}")
print(f"trajectories: sigma/sigma0 = {mc[0]:.4f}")
print(f"trajectories: bottom = {mc[1]:.4f}, top = {mc[2]:.4f}")
print(f"trajectories: surface share = {mc[1]+mc[2]:.4f}")
print(f"surface part of randomizing events = {event_share:.4f}")
print(f"  same from trajectories = {mc[3]:.4f}")
print(f"field = {field*1e-2:.3f} V/cm")
print(f"electric force per area = {force*1e-3:.3f} kPa")
print(f"  taken by bulk = {bulk_force*1e-3:.3f} kPa")
print(f"  taken by surfaces = {wall_stress*1e-3:.3f} kPa")
print(f"  bottom = {force*bottom*1e-3:.3f} kPa, "
      f"top = {force*top*1e-3:.3f} kPa")
print(f"rough top, rms height = {h*1e9:.2f} nm:")
print(f"  1 - sigma/sigma0 = {1-rr:.5f}, surface share = {rb+rt:.5f}")
print(f"  trajectories: surface share = {mc_r[1]+mc_r[2]:.4f}")
print("thickness (nm), sigma/sigma0, surface share, thick-film formula:")
for thickness in (10e-9, 20e-9, 40e-9, 100e-9, 400e-9):
    kk = thickness / lam
    r_, _, b_, t_ = film_shares(kk, flat(pb), flat(pt))
    assert abs(r_ + b_ + t_ - 1) < 1e-6
    print(f"  {thickness*1e9:5.0f}  {r_:.4f}  {b_+t_:.4f}  "
          f"{3*(2-pb-pt)/(16*kk):.4f}")
print(f"grains: size = {grain*1e9:.0f} nm, reflection = {reflect:.2f}, "
      f"alpha = {alpha:.4f}")
print(f"  sigma/sigma0 with grains and surfaces = {g_ratio:.4f}")
print(f"  grain share = {g_grain:.4f}, surface share = {g_surface:.4f}")
print(f"  sigma_grain/sigma0 without surfaces = {ms:.4f}")
print(f"  1 - sigma/sigma_grain = {1-g_ratio/ms:.4f}")
print(f"warped Fermi surface, radius spread = {100*warp_spread:.1f} %")
print(f"  surface share = {warp_share:.4f}, "
      f"1 - sigma/sigma0 = {warp_drop:.4f}")
print(f"thermal smearing kT/EF = {kB*T/EF:.5f}")
print(f"  surface share minus (1 - sigma/sigma0) = {gap:.2e}")
print(f"occupied subbands kF*d/pi = {kF*d/np.pi:.1f}")
print(f"drift speed = {j/(n*e):.3f} m/s, over Fermi speed = "
      f"{j/(n*e*vF):.1e}")
print("no test failed")
```

Printed output:

```
electron density n = 8.50e+22 cm^-3
mean free path lam = 40.0 nm
thickness d = 20.0 nm, d/lam = 0.500
specularity bottom = 0.00, top = 0.50
mean current density = 1.00 MA/cm^2
temperature = 300 K
Fermi energy = 7.049 eV
Fermi speed = 1.5747e+06 m/s
relaxation time = 25.40 fs
bulk resistivity = 1.644 uOhm cm
film resistivity = 2.726 uOhm cm
sigma/sigma0 = 0.60287
1 - sigma/sigma0 = 0.39713
surface share from wall stress = 0.39713
  bottom share = 0.27760, top share = 0.11953
balance mismatch = 2.0e-12
trajectories: sigma/sigma0 = 0.6027
trajectories: bottom = 0.2776, top = 0.1194
trajectories: surface share = 0.3969
surface part of randomizing events = 0.4286
  same from trajectories = 0.4285
field = 2.726 V/cm
electric force per area = 74.255 kPa
  taken by bulk = 44.766 kPa
  taken by surfaces = 29.489 kPa
  bottom = 20.613 kPa, top = 8.876 kPa
rough top, rms height = 0.10 nm:
  1 - sigma/sigma0 = 0.41825, surface share = 0.41825
  trajectories: surface share = 0.4183
thickness (nm), sigma/sigma0, surface share, thick-film formula:
     10  0.4445  0.5555  1.1250
     20  0.6029  0.3971  0.5625
     40  0.7515  0.2485  0.2812
    100  0.8888  0.1112  0.1125
    400  0.9719  0.0281  0.0281
grains: size = 20 nm, reflection = 0.30, alpha = 0.8571
  sigma/sigma0 with grains and surfaces = 0.3573
  grain share = 0.4188, surface share = 0.2239
  sigma_grain/sigma0 without surfaces = 0.4576
  1 - sigma/sigma_grain = 0.2192
warped Fermi surface, radius spread = 6.8 %
  surface share = 0.3651, 1 - sigma/sigma0 = 0.3577
thermal smearing kT/EF = 0.00367
  surface share minus (1 - sigma/sigma0) = -3.04e-05
occupied subbands kF*d/pi = 86.6
drift speed = 0.734 m/s, over Fermi speed = 4.7e-07
no test failed
```
